# Removing the 1/N mesh error from phonon thermal conductivity: verification in Python

```python
# RESULT UNDER TEST
# Phonon conductivity on an N x N x N mesh with the zone centre omitted:
#   kappa_N = kappa - kappa1/N + O(N^-3),
#   kappa1  = |Z| kB sum_s(A_s) / (12 pi^2 V^(1/3)),
# when lifetimes are tau_s = A_s/omega^2. V: primitive-cell volume;
# Z: regularised sum of 1/n^2 over the reciprocal lattice scaled to unit
# cell volume. Linear extrapolation in 1/N leaves an N^-3 error.
# Model: fcc lattice, three scalar acoustic branches,
#   omega_s^2 = (c_s/a)^2 * sum over 12 neighbours of (1 - cos q.R).
# Inputs are rough typical values in the regime of CaF2. SI units inside.
import itertools
import numpy as np
from scipy.constants import k as kB, hbar, pi
from scipy.special import erfc

a = 0.546e-9
T = 300.0
# sound speed (m/s), lifetime coefficient A (1/s), number of branches
branches = [(7.0e3, 3.0e15, 1), (3.7e3, 1.5e15, 2)]
A_total = sum(A * g for c, A, g in branches)

cell = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
V = abs(np.linalg.det(cell))
recip = 2 * pi * np.linalg.inv(cell).T
bonds = a / 2 * np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                          [1, 0, -1], [0, 1, 1], [0, 1, -1]], float)


def heat_capacity(omega):
    half = hbar * omega / (2 * kB * T)
    return kB * (half / np.sinh(half))**2


def integrand(q, exponent=2, size=None):
    """Sum over branches of C v^2 tau/(3V); its zone average is kappa."""
    phase = q @ bonds.T
    S = 4 * np.sum(np.sin(phase / 2)**2, axis=1)
    grad = 2 * np.sin(phase) @ bonds
    grad2 = np.sum(grad**2, axis=1)
    total = np.zeros(len(q))
    for c, A, g in branches:
        omega = c / a * np.sqrt(S)
        speed2 = (c / a)**2 * grad2 / (4 * S)
        # reference frequency 1e13 rad/s keeps units for other exponents
        rate = omega**exponent * 1e13**(2 - exponent) / A
        if size is not None:
            rate = rate + c / size
        total += g * heat_capacity(omega) * speed2 / rate
    return total / (3 * V)


def mesh_kappa(N, shift=0.0, **options):
    x = (np.arange(N) + shift) / N
    frac = np.stack(np.meshgrid(x, x, x, indexing="ij"), -1).reshape(-1, 3)
    if shift == 0.0:
        frac = frac[1:]                      # omit the zone centre
    return integrand(frac @ recip, **options).sum() / N**3


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def zone_average(n=40, **options):
    """Reference integral: pyramids with apex at the zone centre."""
    s, ws = gauss(n, 0.0, 0.5)
    t, wt = gauss(n, -1.0, 1.0)
    s3, t3, u3 = np.meshgrid(s, t, t, indexing="ij")
    w = (ws * s**2)[:, None, None] * wt[None, :, None] * wt[None, None, :]
    parts = [s3.ravel(), (s3 * t3).ravel(), (s3 * u3).ravel()]
    total = 0.0
    for axis in range(3):
        frac = np.stack(np.roll(np.array(parts), axis, axis=0), -1)
        total += 2 * np.sum(w.ravel() * integrand(frac @ recip, **options))
    return total


# ---- lattice constant Z by Gaussian splitting and Poisson summation ----
unit = recip / abs(np.linalg.det(recip))**(1 / 3)
dual = np.linalg.inv(unit).T
ints = np.array(list(itertools.product(range(-6, 7), repeat=3)), float)
nonzero = ints[np.any(ints != 0, axis=1)]


def lattice_constant(shift=0.0):
    delta = np.full(3, shift)
    points = nonzero if shift == 0.0 else ints
    r2 = np.sum(((points + delta) @ unit)**2, axis=1)
    m = np.linalg.norm(nonzero @ dual, axis=1)
    phases = np.cos(2 * pi * nonzero @ delta)
    start = -3 * pi if shift == 0.0 else -2 * pi
    return (start + np.sum(np.exp(-pi * r2) / r2)
            + pi * np.sum(phases * erfc(np.sqrt(pi) * m) / m))


Z = lattice_constant()
Z_shift = lattice_constant(0.5)
prefactor = kB * A_total / (12 * pi**2 * V**(1 / 3))
kappa1 = -Z * prefactor

# ---- reference and mesh sums ----
kappa = zone_average()
quadrature_shift = abs(kappa - zone_average(28))
assert quadrature_shift < 1e-7 * kappa
sizes = [8, 16, 32, 64]
raw = {N: mesh_kappa(N) for N in sizes}
measured = 64 * (kappa - raw[64])
assert abs(measured / kappa1 - 1) < 1e-3
pairs = [(8, 16), (16, 32), (32, 64)]
extra = {p: (p[1] * raw[p[1]] - p[0] * raw[p[0]]) / (p[1] - p[0])
         for p in pairs}
errors = [extra[p] - kappa for p in pairs]
order = np.log2(abs(errors[1] / errors[2]))
assert abs(order - 3) < 0.1
single = {N: raw[N] + kappa1 / N for N in sizes}
single_order = np.log2(abs((single[16] - kappa) / (single[32] - kappa)))
assert abs(single_order - 3) < 0.1
ratio_c3 = errors[1] / (single[16] - kappa)
assert abs(ratio_c3 + 0.75) < 0.03

# ---- a shifted mesh omits nothing, yet has a 1/N error ----
shift_measured = 64 * (mesh_kappa(64, 0.5) - kappa)
assert abs(shift_measured - Z_shift * prefactor) < 0.01
assert abs(shift_measured) > 0.1

# ---- split Z into the omitted cell and midpoint defects elsewhere ----
# Cubic symmetry lets the Wigner-Seitz cell be sampled in one octant.
mu, wmu = gauss(40, 0.0, 1.0)
phi, wphi = gauss(40, 0.0, pi / 2)
M, P = np.meshgrid(mu, phi, indexing="ij")
sine = np.sqrt(1 - M**2)
directions = np.stack([sine * np.cos(P), sine * np.sin(P), M], -1)
directions = directions.reshape(-1, 3)
solid = 8 * np.outer(wmu, wphi).ravel()
near = nonzero[np.max(abs(nonzero), axis=1) <= 2] @ unit
projection = directions @ near.T
distance = np.where(projection > 1e-12, np.sum(near**2, axis=1)
                    / (2 * np.maximum(projection, 1e-12)), np.inf)
radius = distance.min(axis=1)
assert abs(np.sum(solid * radius**3) / 3 - 1) < 3e-3
centre_cell = np.sum(solid * radius)
rho, wrho = gauss(5, 0.0, 1.0)
samples = (rho[:, None, None] * (radius[:, None] * directions)).reshape(-1, 3)
weights = ((wrho * rho**2)[:, None] * (solid * radius**3)).ravel()
weights /= weights.sum()
sample2 = np.sum(samples**2, axis=1)
second_moment = np.sum(weights * sample2)
cut = 8.0
wide = np.array(list(itertools.product(range(-14, 15), repeat=3)), float)
wide = wide @ unit
wide2 = np.sum(wide**2, axis=1)
wide = wide[(wide2 > 1e-9) & (wide2 < cut**2)]
defects = 0.0
for node in wide:
    n2 = node @ node
    defects += np.sum(weights / (n2 + 2 * samples @ node + sample2)) - 1 / n2
defects += 4 * pi * second_moment / (3 * cut)      # cells beyond the cut
assert abs(centre_cell + defects + Z) < 0.01
assert defects > 0.1

# ---- another lifetime exponent gives another power of N ----
kappa_p1 = zone_average(exponent=1)
e32, e64 = [mesh_kappa(N, exponent=1) - kappa_p1 for N in (32, 64)]
order_p1 = np.log2(abs(e32 / e64))
assert abs(order_p1 - 2) < 0.05

# ---- boundary scattering: loss formula and failure of extrapolation ----


def boundary_loss(size):
    return sum(g * kB * A * np.sqrt(A / (c * size)) / (12 * pi)
               for c, A, g in branches)


loss = {L: kappa - zone_average(size=L) for L in (1e-6, 4e-6)}
deviation = {L: abs(boundary_loss(L) / loss[L] - 1) for L in loss}
assert deviation[1e-6] < 0.2
assert deviation[4e-6] < 0.6 * deviation[1e-6]
small = 1e-7
kappa_small = zone_average(size=small)
b32, b64 = [mesh_kappa(N, size=small) - kappa_small for N in (32, 64)]
boundary_order = np.log2(abs(b32 / b64))
assert abs(boundary_order - 3) < 0.1
boundary_extra = 2 * b64 - b32
assert abs(boundary_extra) > 3 * abs(b64)
c_t, A_t = branches[1][:2]
crossover = {L: 2 * pi / V**(1 / 3) / np.sqrt(A_t / (c_t * L))
             for L in (1e-7, 1e-3)}

# ---- elastic anisotropy with rough cubic stiffnesses (Pa, kg/m^3) ----
C11, C12, C44, density = 165e9, 45e9, 34e9, 3180.0
eye = np.eye(3)
stiff = (C12 * np.einsum("ij,kl->ijkl", eye, eye)
         + C44 * (np.einsum("ik,jl->ijkl", eye, eye)
                  + np.einsum("il,jk->ijkl", eye, eye)))
for i in range(3):
    stiff[i, i, i, i] = C11


def sound(n):
    matrix = np.einsum("ijkl,dj,dl->dik", stiff, n, n) / density
    values, vectors = np.linalg.eigh(matrix)
    speed = np.sqrt(values)
    group = np.einsum("ijkl,dis,dks,dl->dsj", stiff, vectors, vectors, n,
                      optimize=True) / density / speed[:, :, None]
    return speed, group


speed, group = sound(directions)
probe = np.array([[0.3, 0.5, 0.8]])
step = 1e-5
for j in range(3):
    move = step * eye[j:j + 1]
    numeric = (sound(probe + move)[0] - sound(probe - move)[0]) / (2 * step)
    assert np.allclose(numeric[0], sound(probe)[1][0, :, j], atol=0.01)
mean_speed = solid @ speed / solid.sum()
secant2 = solid @ (np.sum(group**2, axis=2) / speed**2) / solid.sum()
branch_A = np.array([A_t, A_t, branches[0][1]])
anisotropy = branch_A @ secant2 / A_total - 1

# ---- optical branches: rough frequency, speed and lifetime ----
optical_f, optical_v, optical_tau = 8e12, 1.0e3, 1e-12
optical = (6 * heat_capacity(2 * pi * optical_f) * optical_v**2
           * optical_tau / (3 * V))
omega_max = 4 * branches[0][0] / a
coherence = branches[0][1] / omega_max

print(f"lattice parameter {a*1e9:.3f} nm, cell volume {V*1e27:.5f} nm^3")
print(f"temperature {T:.0f} K")
for name, (c, A, g) in zip(("longitudinal", "transverse"), branches):
    print(f"{name}: {g} branch(es), c = {c/1e3:.1f} km/s, A = {A:.2e} 1/s")
    tau_1THz = A / (2 * pi * 1e12)**2
    print(f"  lifetime at 1 THz {tau_1THz*1e12:.1f} ps")
print(f"sum of A over branches {A_total:.2e} 1/s")
print(f"Z, zone centre omitted {Z:.6f} (dimensionless)")
print(f"Z, half-shifted mesh {Z_shift:.6f} (dimensionless)")
print(f"omitted-cell integral {centre_cell:.3f} (dimensionless)")
print(f"midpoint defects of other cells {defects:.3f} (dimensionless)")
print(f"omitted-cell share of 1/N error {-100*centre_cell/Z:.1f} %")
print(f"reference kappa {kappa:.6f} W/(m K)")
print(f"reference quadrature shift {quadrature_shift:.1e} W/(m K)")
print(f"kappa1 from formula {kappa1:.4f} W/(m K)")
print(f"kappa1 measured at N=64 {measured:.4f} W/(m K)")
for N in sizes:
    print(f"N={N}: kappa_N {raw[N]:.5f} W/(m K), "
          f"error {100*(raw[N]/kappa-1):.3f} %")
for p, error in zip(pairs, errors):
    print(f"extrapolated {p}: {extra[p]:.6f}, error {error:.2e} W/(m K)")
print(f"order of error left by extrapolation {order:.3f}")
for N in sizes:
    print(f"N={N}: kappa_N + kappa1/N {single[N]:.6f}, "
          f"error {single[N]-kappa:.2e} W/(m K)")
print(f"pair (16,32) error / corrected N=16 error {ratio_c3:.4f}")
print(f"N for 1 % raw error {int(np.ceil(100*kappa1/kappa))}")
print(f"shifted mesh: N*error at N=64 {shift_measured:.4f} W/(m K)")
print(f"shifted mesh: formula {Z_shift*prefactor:.4f} W/(m K)")
print(f"error order for tau ~ 1/omega {order_p1:.3f}")
for L in loss:
    print(f"size {L*1e6:.0f} um: boundary loss {loss[L]:.4f}, "
          f"leading formula {boundary_loss(L):.4f} W/(m K)")
print(f"size 1 mm: estimated loss {boundary_loss(1e-3):.4f} W/(m K)")
print(f"crossover N: {crossover[1e-7]:.1f} at 0.1 um, "
      f"{crossover[1e-3]:.0f} at 1 mm")
print(f"size 0.1 um: kappa {kappa_small:.5f} W/(m K), "
      f"raw error order {boundary_order:.3f}")
print(f"size 0.1 um: N=64 error {b64:.2e}, "
      f"extrapolated (32,64) error {boundary_extra:.2e} W/(m K)")
print(f"rough stiffnesses C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa; density {density:.0f} kg/m^3")
print("angular mean sound speeds " + ", ".join(
    f"{v/1e3:.2f}" for v in mean_speed) + " km/s")
print(f"anisotropy: mean singular term raised by {100*anisotropy:.1f} %")
print(f"optical inputs: 6 branches, {optical_f/1e12:.0f} THz, "
      f"{optical_v/1e3:.1f} km/s, {optical_tau*1e12:.1f} ps")
print(f"optical heat conduction estimate {optical:.3f} W/(m K)")
print(f"top longitudinal frequency {omega_max/(2*pi*1e12):.2f} THz, "
      f"omega*tau there {coherence:.1f}")
print("done: every assertion held")
```

It prints:

```
lattice parameter 0.546 nm, cell volume 0.04069 nm^3
temperature 300 K
longitudinal: 1 branch(es), c = 7.0 km/s, A = 3.00e+15 1/s
  lifetime at 1 THz 76.0 ps
transverse: 2 branch(es), c = 3.7 km/s, A = 1.50e+15 1/s
  lifetime at 1 THz 38.0 ps
sum of A over branches 6.00e+15 1/s
Z, zone centre omitted -9.073806 (dimensionless)
Z, half-shifted mesh -3.458569 (dimensionless)
omitted-cell integral 7.763 (dimensionless)
midpoint defects of other cells 1.310 (dimensionless)
omitted-cell share of 1/N error 85.6 %
reference kappa 8.511311 W/(m K)
reference quadrature shift 1.8e-14 W/(m K)
kappa1 from formula 18.4517 W/(m K)
kappa1 measured at N=64 18.4493 W/(m K)
N=8: kappa_N 6.22342 W/(m K), error -26.881 %
N=16: kappa_N 7.36049 W/(m K), error -13.521 %
N=32: kappa_N 7.93500 W/(m K), error -6.771 %
N=64: kappa_N 8.22304 W/(m K), error -3.387 %
extrapolated (8, 16): 8.497550, error -1.38e-02 W/(m K)
extrapolated (16, 32): 8.509511, error -1.80e-03 W/(m K)
extrapolated (32, 64): 8.511083, error -2.28e-04 W/(m K)
order of error left by extrapolation 2.984
N=8: kappa_N + kappa1/N 8.529886, error 1.86e-02 W/(m K)
N=16: kappa_N + kappa1/N 8.513718, error 2.41e-03 W/(m K)
N=32: kappa_N + kappa1/N 8.511614, error 3.04e-04 W/(m K)
N=64: kappa_N + kappa1/N 8.511349, error 3.80e-05 W/(m K)
pair (16,32) error / corrected N=16 error -0.7478
N for 1 % raw error 217
shifted mesh: N*error at N=64 -7.0334 W/(m K)
shifted mesh: formula -7.0331 W/(m K)
error order for tau ~ 1/omega 2.000
size 1 um: boundary loss 1.3113, leading formula 1.4188 W/(m K)
size 4 um: boundary loss 0.6821, leading formula 0.7094 W/(m K)
size 1 mm: estimated loss 0.0449 W/(m K)
crossover N: 9.1 at 0.1 um, 907 at 1 mm
size 0.1 um: kappa 5.01976 W/(m K), raw error order 3.000
size 0.1 um: N=64 error -6.21e-04, extrapolated (32,64) error 3.73e-03 W/(m K)
rough stiffnesses C11, C12, C44: 165, 45, 34 GPa; density 3180 kg/m^3
angular mean sound speeds 3.45, 3.95, 6.75 km/s
anisotropy: mean singular term raised by 6.8 %
optical inputs: 6 branches, 8 THz, 1.0 km/s, 1.0 ps
optical heat conduction estimate 0.593 W/(m K)
top longitudinal frequency 8.16 THz, omega*tau there 58.5
done: every assertion held
```
